# Why an exponentially correlated Gaussian edge has infinitely many expected crossings: verification in Python

```python
# Result under test: a stationary Gaussian edge with covariance
#     R(z) = sigma^2 exp(-|z|/xi)
# has finite variance, but its mean number of level crossings per length,
# read at step d, grows as sqrt(2/(xi d))/pi * exp(-u^2/(2 sigma^2)).
# A Gaussian blur of standard deviation s makes the rate finite:
#     (1/pi) sqrt(lam2/lam0) exp(-u^2/(2 lam0)),
# lam0 = variance and lam2 = mean-square slope of the blurred edge.
# Lengths are in nm; printed crossing rates are per micrometre.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq
from scipy.signal import lfilter
from scipy.special import erf, erfc
from scipy.stats import norm

sigma, xi, blur, level = 1.2, 20.0, 2.0, 2.4
edge_length = 1000.0
noise_rms, noise_step = 0.3, 1.0
alpha_alt, skewness = 0.7, 0.2
PER_UM = 1000.0


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def pair_probability(rho, u):
    """Chance that two unit-variance points lie on opposite sides of u."""
    f = lambda th: np.exp(-u**2 / (1 + np.cos(th)))
    return quad(f, 0, np.arccos(rho), epsabs=0, epsrel=1e-10)[0] / np.pi


def pair_probability_direct(rho, u):
    """Same chance, by integrating the Gaussian pair over its first member."""
    c = np.sqrt(1 - rho**2)
    f = lambda t: norm.pdf(u - c * t) * norm.cdf((rho * (u - c * t) - u) / c)
    return 2 * c * quad(f, 0, 12, epsabs=0, epsrel=1e-9, limit=200)[0]


def sampled_rate(d, u=0.0):
    return pair_probability(np.exp(-d / xi), u / sigma) / d


def blurred_moments(s):
    lam0 = sigma**2 * np.exp((s / xi)**2) * erfc(s / xi)
    lam2 = (sigma**2 * xi / (np.sqrt(np.pi) * s) - lam0) / xi**2
    return lam0, lam2


def blurred_covariance(z, s):
    a = np.exp(-z / xi) * erfc(s / xi - z / (2 * s))
    b = np.exp(z / xi) * erfc(s / xi + z / (2 * s))
    return 0.5 * sigma**2 * np.exp((s / xi)**2) * (a + b)


def moments_by_convolution(s, alpha):
    """Blurred variance and mean-square slope by quadrature in position."""
    v = 2 * s**2
    g = lambda z: np.exp(-z**2 / (2 * v)) / np.sqrt(2 * np.pi * v)
    r = lambda z: sigma**2 * np.exp(-(z / xi)**(2 * alpha))
    top = 14 * s
    m0 = 2 * quad(lambda z: r(z) * g(z), 0, top, limit=200)[0]
    m2 = 2 * quad(lambda z: r(z) * g(z) * (1 / v - z**2 / v**2),
                  0, top, limit=200)[0]
    return m0, m2


def rice_rate(lam0, lam2, u=0.0):
    return np.sqrt(lam2 / lam0) / np.pi * np.exp(-u**2 / (2 * lam0))


def cutoff_moments(K):
    lam0 = 2 * sigma**2 / np.pi * np.arctan(K * xi)
    lam2 = 2 * sigma**2 / (np.pi * xi**2) * (K * xi - np.arctan(K * xi))
    return lam0, lam2


# --- Pair formula against direct integration, and the small-step law
for rho in (0.82, 0.95, 0.9995):
    for u in (0.0, 1.0, 2.0):
        assert close(pair_probability(rho, u),
                     pair_probability_direct(rho, u), 1e-6)
for u in (0.0, level):
    d = 1e-4
    law = np.sqrt(2 / (xi * d)) / np.pi * np.exp(-u**2 / (2 * sigma**2))
    direct = pair_probability_direct(np.exp(-d / xi), u / sigma) / d
    assert close(direct, law, 1e-4)

# --- Other roughness exponents below one also diverge, as d^(alpha-1)
def direct_rate_alpha(d, alpha):
    rho = np.exp(-(d / xi)**(2 * alpha))
    return pair_probability_direct(rho, 0.0) / d

growth = direct_rate_alpha(1e-3, alpha_alt) / direct_rate_alpha(4e-3, alpha_alt)
assert close(growth, 4**(1 - alpha_alt), 1e-3)

# --- Sharp spectral cutoff: moments against quadrature of the spectrum
spectrum = lambda k: 2 * sigma**2 * xi / (1 + (k * xi)**2)
for K in (0.3, 3.0):
    m0 = quad(spectrum, 0, K, limit=200)[0] / np.pi
    m2 = quad(lambda k: k**2 * spectrum(k), 0, K, limit=200)[0] / np.pi
    assert close(m0, cutoff_moments(K)[0], 1e-7)
    assert close(m2, cutoff_moments(K)[1], 1e-7)

# --- Blurred edge: moments and covariance against numerical convolution
for s in (0.5, 2.0, 4.0):
    m0, m2 = moments_by_convolution(s, 0.5)
    assert close(m0, blurred_moments(s)[0], 1e-6)
    assert close(m2, blurred_moments(s)[1], 1e-6)
for z in (1.0, 5.0):
    width = np.sqrt(2) * blur
    f = lambda y: sigma**2 * np.exp(-abs(y) / xi) * norm.pdf(z - y, scale=width)
    conv = quad(f, -40, 0)[0] + quad(f, 0, 50)[0]
    assert close(conv, blurred_covariance(z, blur), 1e-6)

lam0, lam2 = blurred_moments(blur)
blurred_sampled = lambda d: np.arccos(
    blurred_covariance(d, blur) / lam0) / (np.pi * d)
assert close(blurred_sampled(0.01), rice_rate(lam0, lam2), 1e-4)
short = [rice_rate(*blurred_moments(s)) for s in (1e-4, 4e-4)]
assert close(short[0] / short[1], 2.0, 5e-3)

# --- Absorbing problem: finite differences for the chance of no zero
h, n_grid, reduced_length = 0.02, 400, 1.0
y = h * np.arange(1, n_grid + 1)
up, down = 1 / h**2 - y / (2 * h), 1 / h**2 + y / (2 * h)
generator = (np.diag(np.full(n_grid, -2 / h**2))
             + np.diag(up[:-1], 1) + np.diag(down[1:], -1))
generator[-1, -1] += up[-1]
survive = expm(generator * reduced_length) @ np.ones(n_grid)
no_zero_fd = h * np.sum(2 * norm.pdf(y) * survive)
no_zero = lambda L: 2 / np.pi * np.arcsin(np.exp(-L / xi))


def hit_probability(start, L):
    spread = sigma * np.sqrt(-2 * np.expm1(-2 * L / xi))
    return 1 - erf(start * np.exp(-L / xi) / spread)


assert abs(no_zero_fd - no_zero(reduced_length * xi)) < 5e-4
for i in (4, 49, 99):
    hit = hit_probability(sigma * y[i], reduced_length * xi)
    assert abs(1 - survive[i] - hit) < 5e-4

# --- Simulated edges: exact sampling of the exponential covariance
rng = np.random.default_rng(20)
n_edges, step, pad = 1500, 0.25, 48
n_core = int(round(edge_length / step)) + 1
rho_step = np.exp(-step / xi)
kicks = rng.standard_normal((n_edges, n_core + 2 * pad)) * sigma
kicks[:, 1:] *= np.sqrt(1 - rho_step**2)
raw_full = lfilter([1.0], [1.0, -rho_step], kicks, axis=1)
del kicks
smooth = gaussian_filter1d(raw_full, blur / step, axis=1,
                           truncate=6.0)[:, pad:pad + n_core]
raw = raw_full[:, pad:pad + n_core]


def count(paths, u):
    above = paths > u
    c = np.count_nonzero(above[:, 1:] != above[:, :-1], axis=1)
    return c.mean(), c.std(ddof=1) / np.sqrt(len(c)), c.std(ddof=1)


def check_count(paths, u, rate):
    """Mean count must agree with theory within 4.5 standard errors."""
    mean, err, spread = count(paths, u)
    expected = rate * edge_length
    assert err < 0.05 * expected
    assert abs(mean - expected) < 4.5 * err, (mean, err, expected)
    return mean, err, spread


for stride in (16, 4):
    check_count(raw[:, ::stride], 0.0, sampled_rate(stride * step))
mc_raw = check_count(raw, 0.0, sampled_rate(step))
check_count(raw, level, sampled_rate(step, level))
mc_blur = check_count(smooth, 0.0, rice_rate(lam0, lam2))
mc_level = check_count(smooth, level, rice_rate(lam0, lam2, level))

# --- Neglected effects, for the numbers of the example
noisy_rate = np.arccos(blurred_covariance(noise_step, blur)
                       / (lam0 + noise_rms**2)) / (np.pi * noise_step)
coarse = smooth[:, ::int(round(noise_step / step))]
check_count(coarse + noise_rms * rng.standard_normal(coarse.shape),
            0.0, noisy_rate)

alpha_rate = rice_rate(*moments_by_convolution(blur, alpha_alt))

# Skewed edge: y = sqrt(lam0) (g + q (g^2 - 1)) / sqrt(1 + 2 q^2), g Gaussian
q = brentq(lambda t: (6 * t + 8 * t**3) / (1 + 2 * t**2)**1.5 - skewness, 0, 0.3)
scale = np.sqrt(1 + 2 * q**2)
roots = np.roots([q, 1.0, -q - level / np.sqrt(lam0) * scale])
skew_rate = rice_rate(lam0, lam2) * np.sum(np.exp(-roots**2 / 2))
g = smooth / np.sqrt(lam0)
check_count(np.sqrt(lam0) * (g + q * (g**2 - 1)) / scale, level, skew_rate)

steep = brentq(lambda d: -2 * sigma**2 * np.expm1(-d / xi) - d**2, 1e-3, 5.0)
assert close(steep, 2 * sigma**2 / xi, 0.02)

# --- Numbers for the text
print(f"edge rms sigma = {sigma} nm, correlation length xi = {xi} nm")
print(f"blur s = {blur} nm, level u = {level} nm, edge = {edge_length:.0f} nm")
print("Zero crossings per um at sampling step d:")
print(" d (nm) | unblurred | small-d law | blurred")
for d in (4.0, 2.0, 1.0, 0.5, 0.25, 0.01):
    law = np.sqrt(2 / (xi * d)) / np.pi
    print(f" {d:5.2f} | {PER_UM*sampled_rate(d):8.2f} | {PER_UM*law:8.2f}"
          f" | {PER_UM*blurred_sampled(d):7.2f}")
print("Unblurred crossings per um of level u:")
for d in (1.0, 0.25, 0.01):
    print(f" d = {d:.2f} nm: {PER_UM*sampled_rate(d, level):.2f}")
print("Sharp spectral cutoff K:")
print(" K (1/nm) | variance/sigma^2 | rms slope | zero crossings per um")
for K in (1.0, 10.0, 100.0):
    a, b = cutoff_moments(K)
    print(f" {K:5.0f} | {a/sigma**2:.4f} | {np.sqrt(b):.3f}"
          f" | {PER_UM*rice_rate(a, b):.1f}")
print("Gaussian blur s:")
print(" s (nm) | rms edge (nm) | rms slope | zero crossings per um")
for s in (0.5, 1.0, 2.0, 4.0):
    a, b = blurred_moments(s)
    print(f" {s:.1f} | {np.sqrt(a):.3f} | {np.sqrt(b):.3f}"
          f" | {PER_UM*rice_rate(a, b):.2f}")
print(f"blurred variance lam0 = {lam0:.4f} nm^2")
print(f"blurred mean-square slope lam2 = {lam2:.5f}")
print(f"blurred crossings of u = {PER_UM*rice_rate(lam0, lam2, level):.2f} per um")
print(f"Simulation: {n_edges} edges, step {step} nm, mean count per um:")
print(f" unblurred, zero level: {mc_raw[0]:.2f} +- {mc_raw[1]:.2f}")
print(f" blurred, zero level: {mc_blur[0]:.2f} +- {mc_blur[1]:.2f}")
print(f" blurred, level u: {mc_level[0]:.2f} +- {mc_level[1]:.2f}")
print(f" edge-to-edge scatter, blurred, zero level: {mc_blur[2]:.1f}")
print(f" edge-to-edge scatter, blurred, level u: {mc_level[2]:.1f}")
print(f"chance of no zero in {xi:.0f} nm, unblurred: {no_zero(xi):.4f}")
print(f" same from finite differences: {no_zero_fd:.4f}")
print("Chance to reach zero within 1 nm, unblurred, from start x0:")
for x0 in (0.1, 0.01, 0.001):
    print(f" x0 = {x0} nm: {hit_probability(x0, 1.0):.4f}")
print("Neglected effects:")
print(f" noise {noise_rms} nm at {noise_step} nm steps:"
      f" {PER_UM*noisy_rate:.1f} zero crossings per um")
print(f" exponent {alpha_alt}, blurred: {PER_UM*alpha_rate:.2f}"
      " zero crossings per um")
print(f" skewness {skewness}, blurred: {PER_UM*skew_rate:.2f}"
      " crossings of u per um")
print(f" rms increment equals step at d = {steep:.4f} nm")
print("verified")
```

Running it gives:

```
edge rms sigma = 1.2 nm, correlation length xi = 20.0 nm
blur s = 2.0 nm, level u = 2.4 nm, edge = 1000 nm
Zero crossings per um at sampling step d:
 d (nm) | unblurred | small-d law | blurred
  4.00 |    48.67 |    50.33 |   33.78
  2.00 |    70.00 |    71.18 |   35.83
  1.00 |    99.82 |   100.66 |   36.42
  0.50 |   141.76 |   142.35 |   36.57
  0.25 |   200.90 |   201.32 |   36.61
  0.01 |  1006.50 |  1006.58 |   36.62
Unblurred crossings per um of level u:
 d = 1.00 nm: 13.29
 d = 0.25 nm: 27.08
 d = 0.01 nm: 136.19
Sharp spectral cutoff K:
 K (1/nm) | variance/sigma^2 | rms slope | zero crossings per um
     1 | 0.9682 | 0.206 | 55.5
    10 | 0.9968 | 0.674 | 179.2
   100 | 0.9997 | 2.140 | 567.8
Gaussian blur s:
 s (nm) | rms edge (nm) | rms slope | zero crossings per um
 0.5 | 1.183 | 0.279 | 75.00
 1.0 | 1.167 | 0.193 | 52.61
 2.0 | 1.136 | 0.131 | 36.62
 4.0 | 1.079 | 0.085 | 25.10
blurred variance lam0 = 1.2909 nm^2
blurred mean-square slope lam2 = 0.01708
blurred crossings of u = 3.93 per um
Simulation: 1500 edges, step 0.25 nm, mean count per um:
 unblurred, zero level: 201.45 +- 0.86
 blurred, zero level: 36.84 +- 0.17
 blurred, level u: 3.89 +- 0.08
 edge-to-edge scatter, blurred, zero level: 6.4
 edge-to-edge scatter, blurred, level u: 3.1
chance of no zero in 20 nm, unblurred: 0.2398
 same from finite differences: 0.2398
Chance to reach zero within 1 nm, unblurred, from start x0:
 x0 = 0.1 nm: 0.7972
 x0 = 0.01 nm: 0.9795
 x0 = 0.001 nm: 0.9979
Neglected effects:
 noise 0.3 nm at 1.0 nm steps: 120.9 zero crossings per um
 exponent 0.7, blurred: 30.23 zero crossings per um
 skewness 0.2, blurred: 4.83 crossings of u per um
 rms increment equals step at d = 0.1435 nm
verified
```
